# Tunnelling splitting in a symmetric double well: flux formula, WKB, ground-state factor: test program

```python
"""Tunnelling doublet of a symmetric double well.
Results under test (Delta = E_odd - E_even, phi = right-localized state):
  flux formula   Delta = (2 hbar^2/m) phi(0) phi'(0) / (1 - 2 eps),
                 eps = weight of phi on the left half-line;
  WKB formula    Delta_WKB = (hbar omega/pi) exp(-S);
  ground state   Delta/Delta_WKB -> sqrt(pi/e) in the semiclassical limit;
  level n        Delta/Delta_WKB -> g_n, with g_0 = sqrt(pi/e).
Model: V = V0((x/a)^2-1)^2. Scaled units: energy hbar*omega0, length
l = sqrt(hbar/(m omega0)), omega0 = harmonic frequency of one well.
Then V = (q^2-alpha^2)^2/(8 alpha^2), with q = x/l and alpha = a/l.
S is the barrier action divided by hbar, omega the classical frequency.
"""
import numpy as np
from math import pi, e, sqrt, exp, factorial
from scipy import constants as const
from scipy.linalg import eigh
from scipy.integrate import quad
from scipy.optimize import brentq

NBASIS = 120
NODES, WEIGHTS = np.polynomial.legendre.leggauss(80)
THETA, WTHETA = NODES * pi / 2, WEIGHTS * pi / 2


def hermite_functions(q, count):
    """Normalized oscillator functions 0..count-1 on the points q."""
    h = np.zeros((count, len(q)))
    h[0] = pi ** -0.25 * np.exp(-q * q / 2)
    h[1] = sqrt(2) * q * h[0]
    for n in range(1, count - 1):
        h[n + 1] = sqrt(2 / (n + 1)) * q * h[n] - sqrt(n / (n + 1)) * h[n - 1]
    return h


def doublet(alpha, level=0):
    """Even and odd energies and vectors from parity-separated matrices."""
    size = NBASIS + 6
    off = np.sqrt(np.arange(1, size) / 2)
    x = np.diag(off, 1) + np.diag(off, -1)
    x2 = x @ x
    potential = (x2 @ x2 - 2 * alpha**2 * x2
                 + alpha**4 * np.eye(size)) / (8 * alpha**2)
    ham = np.diag(np.arange(size) + 0.5) - x2 / 2 + potential
    ham = ham[:NBASIS, :NBASIS]
    energies, vectors = [], []
    for parity in (0, 1):
        val, vec = eigh(ham[parity::2, parity::2])
        full = np.zeros(NBASIS)
        full[parity::2] = vec[:, level]
        energies.append(val[level])
        vectors.append(full)
    return energies, vectors


def flux_data(alpha, vectors):
    """phi(0), phi'(0) and left weight of the right-localized state."""
    # both states are made positive in the outer lobe of the right well
    outer_lobe = hermite_functions(np.array([alpha + 1.5]), NBASIS)[:, 0]
    even, odd = [v * np.sign(v @ outer_lobe) for v in vectors]
    h0 = hermite_functions(np.array([0.0]), NBASIS)[:, 0]
    slope0 = np.zeros(NBASIS)
    slope0[1:] = np.sqrt(2 * np.arange(1, NBASIS)) * h0[:-1]
    t, w = np.polynomial.legendre.leggauss(240)
    length = alpha + 8
    h = hermite_functions((t + 1) * length / 2, NBASIS)
    left = (even @ h - odd @ h) / sqrt(2)
    eps = np.sum(w * left**2) * length / 2
    return (even + odd) @ h0 / sqrt(2), (even + odd) @ slope0 / sqrt(2), eps


def pot(q, alpha):
    return (q * q - alpha**2) ** 2 / (8 * alpha**2)


def well_integrals(energy, alpha):
    """Integral of p dq across one well, and the classical frequency."""
    shift = alpha * sqrt(8 * energy)
    inner, outer = sqrt(alpha**2 - shift), sqrt(alpha**2 + shift)
    half = (outer - inner) / 2
    q = (outer + inner) / 2 + half * np.sin(THETA)
    p = np.sqrt(2 * (energy - pot(q, alpha)))
    jac = WTHETA * half * np.cos(THETA)
    return np.sum(jac * p), pi / np.sum(jac / p)


def barrier_integrals(energy, alpha):
    """Barrier action S and integral of dq/kappa across the barrier."""
    inner = sqrt(alpha**2 - alpha * sqrt(8 * energy))
    q = inner * np.sin(THETA)
    kappa = np.sqrt(2 * (pot(q, alpha) - energy))
    jac = WTHETA * inner * np.cos(THETA)
    return np.sum(jac * kappa), np.sum(jac / kappa)


def bohr_sommerfeld(alpha, level=0):
    top = alpha**2 / 8
    return brentq(lambda en: well_integrals(en, alpha)[0]
                  - pi * (level + 0.5), 0.02, 0.999 * top, xtol=1e-13)


def wkb_splitting(alpha, level=0):
    energy = bohr_sommerfeld(alpha, level)
    omega = well_integrals(energy, alpha)[1]
    return omega / pi * exp(-barrier_integrals(energy, alpha)[0])


def tail_factor(n):
    nu = n + 0.5
    return sqrt(2 * pi) / factorial(n) * (nu / e) ** nu


factor = sqrt(pi / e)

# Worked model in physical units
V0, a, mass = 2000.0, 0.40, 2.5          # cm^-1, angstrom, u
kin = (const.hbar**2 / (mass * const.atomic_mass)
       / (const.h * const.c * 100) * 1e20)   # hbar^2/m in cm^-1 angstrom^2
hw = sqrt(8 * V0 * kin) / a
ell = sqrt(kin / hw)
alpha = a / ell
(e_even, e_odd), vecs = doublet(alpha)
delta = e_odd - e_even
phi0, dphi0, eps = flux_data(alpha, vecs)
flux_plain = 2 * phi0 * dphi0
flux_full = flux_plain / (1 - 2 * eps)
assert abs(flux_full - delta) < 1e-11    # rounding of the eigenvalues

# Independent grid calculation in angstrom and cm^-1
dx = 0.2 * ell
idx = np.arange(-48, 49)
diff = idx[:, None] - idx[None, :]
safe = np.where(diff == 0, 1, diff)
kinetic = np.where(diff == 0, pi**2 / 3, 2.0 * (-1.0) ** np.abs(diff) / safe**2)
grid_h = kin / (2 * dx**2) * kinetic + np.diag(V0 * ((idx * dx / a)**2 - 1)**2)
grid_e = eigh(grid_h, eigvals_only=True)
delta_grid = grid_e[1] - grid_e[0]
assert abs(delta_grid / (delta * hw) - 1) < 1e-5

# Semiclassical quantities of the worked model
e_bs = bohr_sommerfeld(alpha)
omega_cl = well_integrals(e_bs, alpha)[1]
S, barrier_time = barrier_integrals(e_bs, alpha)
kappa0 = sqrt(2 * (pot(0.0, alpha) - e_bs))
d_wkb = omega_cl / pi * exp(-S)
S_harm = barrier_integrals(0.5, alpha)[0]
d_harm = exp(-S_harm) / pi
step = 1e-4
dJ = (well_integrals(e_bs + step, alpha)[0]
      - well_integrals(e_bs - step, alpha)[0]) / (2 * step)
dS = (barrier_integrals(e_bs + step, alpha)[0]
      - barrier_integrals(e_bs - step, alpha)[0]) / (2 * step)
assert abs(dJ * omega_cl / pi - 1) < 1e-5
assert abs(dS / barrier_time + 1) < 1e-5
phi0_sq_wkb = omega_cl / (2 * pi * kappa0) * exp(-S)
# finite-barrier corrections of a few per cent are expected here
assert abs(dphi0 / phi0 / kappa0 - 1) < 0.05
assert abs(phi0**2 / (factor * phi0_sq_wkb) - 1) < 0.05
assert abs(delta / (factor * d_wkb) - 1) < 0.04

# Bare harmonic ground state inserted in the flux formula
gauss0 = pi ** -0.25 * exp(-alpha**2 / 2)
d_gauss = 2 * gauss0 * alpha * gauss0
assert d_gauss < 0.1 * delta

print(f"V0 = {V0:.0f} cm^-1, a = {a:.2f} angstrom, m = {mass:.1f} u")
print(f"hbar^2/m = {kin:.4f} cm^-1 angstrom^2")
print(f"hbar*omega0 = {hw:.2f} cm^-1, l = {ell:.5f} angstrom")
print(f"alpha = a/l = {alpha:.4f}, V0/(hbar omega0) = {V0/hw:.4f}")
print(f"E_even = {e_even*hw:.4f} cm^-1, E_odd = {e_odd*hw:.4f} cm^-1")
print(f"Delta, diagonalization = {delta*hw:.5f} cm^-1")
print(f"Delta, diagonalization = {delta*hw*const.c*100/1e9:.3f} GHz")
print(f"Delta, independent grid = {delta_grid:.5f} cm^-1")
print(f"phi(0) = {phi0/sqrt(ell):.6f} angstrom^-1/2")
print(f"phi'(0) = {dphi0/ell**1.5:.6f} angstrom^-3/2")
print(f"left weight eps = {eps:.3e} (no unit)")
print(f"Delta, flux without eps = {flux_plain*hw:.5f} cm^-1")
print(f"Delta, flux with eps = {flux_full*hw:.5f} cm^-1")
print(f"Bohr-Sommerfeld E = {e_bs*hw:.3f} cm^-1")
print(f"hbar*omega(E) = {omega_cl*hw:.3f} cm^-1, S = {S:.5f} (no unit)")
print(f"kappa(0) = {kappa0/ell:.4f} angstrom^-1")
print(f"phi'(0)/phi(0) = {dphi0/phi0/ell:.4f} angstrom^-1")
print(f"Delta, WKB = {d_wkb*hw:.5f} cm^-1")
print(f"sqrt(pi/e) = {factor:.6f} (no unit)")
print(f"Delta, WKB*sqrt(pi/e) = {factor*d_wkb*hw:.5f} cm^-1")
print(f"Delta/WKB = {delta/d_wkb:.4f}, "
      f"Delta/corrected = {delta/(factor*d_wkb):.4f} (no unit)")
print(f"harmonic inputs: S = {S_harm:.5f} (no unit)")
print(f"harmonic inputs: WKB = {d_harm*hw:.5f} cm^-1, "
      f"corrected = {factor*d_harm*hw:.5f} cm^-1")
print(f"Delta, Gaussian tail in flux = {d_gauss*hw:.6f} cm^-1")
print(f"Delta/Gaussian estimate = {delta/d_gauss:.1f} (no unit)")

# Harmonic tails: true density over linear-turning-point WKB density
xi = 20.0
tails = hermite_functions(np.array([xi]), 8)[:, 0]
print(f"tail density ratio true/WKB at xi = {xi:.0f}; limit g_n (no unit)")
for n in range(4):
    turn = sqrt(2 * n + 1)
    action = quad(lambda t: sqrt(max(t * t - turn**2, 0.0)), turn, xi,
                  epsabs=1e-10, epsrel=1e-11, limit=200)[0]
    density_wkb = exp(-2 * action) / (2 * pi * sqrt(xi**2 - turn**2))
    ratio = tails[n] ** 2 / density_wkb
    assert abs(ratio / tail_factor(n) - 1) < 3e-3   # finite xi
    print(f"  n = {n}: {ratio:.5f}; {tail_factor(n):.5f}")
assert abs(tail_factor(0) - factor) < 1e-14
assert abs(tail_factor(40) - 1) < 0.002


def extrapolate(squares, values):
    """Linear extrapolation in 1/alpha^2 from two wells."""
    return ((squares[1] * values[1] - squares[0] * values[0])
            / (squares[1] - squares[0]))


# Approach to the semiclassical limit; alpha^2 is proportional to 1/hbar
print("ground doublet, all columns without unit:")
print("alpha^2  Delta/(hbar omega0)  Delta/WKB  Delta/WKB(harmonic inputs)")
alpha_sq = [12.0, 16.0, 20.0, 24.0, 28.0]
ratios, ratios_harm = [], []
for square in alpha_sq:
    al = sqrt(square)
    (ev, od), vec_pair = doublet(al)
    split = od - ev
    f0, df0, left_weight = flux_data(al, vec_pair)
    # absolute tolerance set by rounding of the eigenvalues
    assert abs(2 * f0 * df0 / (1 - 2 * left_weight) - split) < 1e-11
    ratios.append(split / wkb_splitting(al))
    ratios_harm.append(split * pi * exp(barrier_integrals(0.5, al)[0]))
    print(f"{square:5.0f}  {split:.5e}  {ratios[-1]:.5f}  {ratios_harm[-1]:.5f}")

limit0 = extrapolate(alpha_sq[-2:], ratios[-2:])
assert np.all(np.diff(np.abs(np.array(ratios) - factor)) < 0)
assert np.all(np.diff(np.abs(np.array(ratios_harm) - factor)) < 0)
assert abs(limit0 - factor) < 0.005      # neglected second-order term
print(f"extrapolated Delta/WKB, n = 0: {limit0:.5f} (no unit)")

# First excited doublet: it lies higher, so deeper wells are needed. The flux
# formula keeps its relative accuracy where energy differences are rounded off.
print("n = 1 doublet: alpha^2, Delta/(hbar omega0), Delta/WKB (no unit)")
alpha_sq_1 = [24.0, 28.0, 36.0, 48.0, 60.0]
ratios_1 = []
for square in alpha_sq_1:
    al = sqrt(square)
    (ev, od), vec_pair = doublet(al, level=1)
    f0, df0, left_weight = flux_data(al, vec_pair)
    split = 2 * f0 * df0 / (1 - 2 * left_weight)
    assert abs(split - (od - ev)) < 1e-11    # rounding of the eigenvalues
    ratios_1.append(split / wkb_splitting(al, level=1))
    print(f"{square:5.0f}  {split:.5e}  {ratios_1[-1]:.5f}")
shallow1 = extrapolate(alpha_sq_1[:2], ratios_1[:2])
limit1 = extrapolate(alpha_sq_1[-2:], ratios_1[-2:])
print(f"extrapolated, n = 1, two shallowest wells: {shallow1:.5f} (no unit)")
print(f"extrapolated, n = 1, two deepest wells: {limit1:.5f} (no unit)")
assert np.all(np.diff(np.abs(np.array(ratios_1) - tail_factor(1))) < 0)
assert abs(limit1 - tail_factor(1)) < 0.01   # neglected second-order term
print("OK")
```

Running it gives:

```
V0 = 2000 cm^-1, a = 0.40 angstrom, m = 2.5 u
hbar^2/m = 13.4861 cm^-1 angstrom^2
hbar*omega0 = 1161.30 cm^-1, l = 0.10776 angstrom
alpha = a/l = 3.7118, V0/(hbar omega0) = 1.7222
E_even = 556.9849 cm^-1, E_odd = 557.8659 cm^-1
Delta, diagonalization = 0.88101 cm^-1
Delta, diagonalization = 26.412 GHz
Delta, independent grid = 0.88101 cm^-1
phi(0) = 0.047740 angstrom^-1/2
phi'(0) = 0.684083 angstrom^-3/2
left weight eps = 8.341e-05 (no unit)
Delta, flux without eps = 0.88086 cm^-1
Delta, flux with eps = 0.88101 cm^-1
Bohr-Sommerfeld E = 563.938 cm^-1
hbar*omega(E) = 1092.427 cm^-1, S = 6.02877 (no unit)
kappa(0) = 14.5935 angstrom^-1
phi'(0)/phi(0) = 14.3294 angstrom^-1
Delta, WKB = 0.83750 cm^-1
sqrt(pi/e) = 1.075048 (no unit)
Delta, WKB*sqrt(pi/e) = 0.90035 cm^-1
Delta/WKB = 1.0520, Delta/corrected = 0.9785 (no unit)
harmonic inputs: S = 5.94906 (no unit)
harmonic inputs: WKB = 0.96416 cm^-1, corrected = 1.03652 cm^-1
Delta, Gaussian tail in flux = 0.005051 cm^-1
Delta/Gaussian estimate = 174.4 (no unit)
tail density ratio true/WKB at xi = 20; limit g_n (no unit)
  n = 0: 1.07404; 1.07505
  n = 1: 1.02654; 1.02751
  n = 2: 1.01569; 1.01666
  n = 3: 1.01095; 1.01192
ground doublet, all columns without unit:
alpha^2  Delta/(hbar omega0)  Delta/WKB  Delta/WKB(harmonic inputs)
   12  2.26422e-03  1.04623  0.88987
   16  1.89547e-04  1.05650  0.93568
   20  1.50705e-05  1.06133  0.96252
   24  1.16409e-06  1.06415  0.98035
   28  8.82597e-08  1.06601  0.99311
extrapolated Delta/WKB, n = 0: 1.07715 (no unit)
n = 1 doublet: alpha^2, Delta/(hbar omega0), Delta/WKB (no unit)
   24  1.66713e-04  1.01200
   28  1.55121e-05  1.01568
   36  1.17684e-07  1.01947
   48  6.46011e-11  1.02207
   60  3.13587e-14  1.02339
extrapolated, n = 1, two shallowest wells: 1.03780 (no unit)
extrapolated, n = 1, two deepest wells: 1.02870 (no unit)
OK
```
